## Alloy analogy for the Hubbard model and the Falicov–Kimball transition

### Premises and conventions

Take one orbital per site, nearest-neighbour hopping $t$ and on-site repulsion $U>0$. With energies measured from the symmetric point, the Hubbard Hamiltonian is

$$
H=-t\sum_{\langle ij\rangle,\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.}\right)+U\sum_i\left(n_{i\uparrow}-\tfrac12\right)\left(n_{i\downarrow}-\tfrac12\right).
$$

The derivation uses the following premises.

1. **Frozen opposite spins.** While an electron of one spin moves, the occupations of the other spin are fixed numbers 0 or 1. For the Hubbard model this is an approximation, the alloy analogy. In the Falicov–Kimball model one species has no hopping, so its occupations are conserved and the premise is part of the Hamiltonian.
2. **Random occupations.** The frozen occupations are independent from site to site, with probability $w$ of being 1 and $p=1-w$ of being 0.
3. **Infinite coordination.** The lattice is a Bethe lattice, a tree with $K+1$ neighbours per site, hopping $t=D/(2\sqrt K)$ and $K\to\infty$ at fixed $D$.

The paramagnetic Hubbard model with $n=1-x$ electrons per site has $n/2$ electrons of each spin, so that

$$
w=\frac{1-x}{2},\qquad p=\frac{1+x}{2},\qquad 0\le x<1 .
$$

Half filling is $x=0$. Densities of states are per site and per spin, and Green functions are retarded, taken at complex energy $z$ with $\operatorname{Im}z>0$ and continued to the real axis from above.

### From frozen spins to a binary alloy

Multiplying out the interaction for a mobile up spin gives

$$
U\left(n_\uparrow-\tfrac12\right)\left(n_\downarrow-\tfrac12\right)=U\left(n_\downarrow-\tfrac12\right)n_\uparrow-\tfrac U2\left(n_\downarrow-\tfrac12\right).
$$

The last term is a constant for a fixed configuration. The first is a site energy $\varepsilon_i$, equal to $-U/2$ with probability $p$ and $+U/2$ with probability $w$. The mobile electrons are therefore independent particles in a binary alloy.

### The local equation

Invert $z-H$ by blocks, with site $i$ as one block and the rest of the tree as the other. Removing $i$ separates its neighbours into disconnected branches, so no Green function links two neighbours, and

$$
G_{ii}=\frac{1}{z-\varepsilon_i-t^2\sum_j G^{(i)}_{jj}} .
$$

Here $G^{(i)}_{jj}$ belongs to the tree without $i$. The branches are independent and each term obeys $|G^{(i)}_{jj}|\le1/\operatorname{Im}z$. By the law of large numbers the sum tends to $(D^2/4)\,\Gamma$, where $\Gamma$ is the mean of $G^{(i)}_{jj}$.

A branch site $j$ has $K$ further neighbours instead of $K+1$, which gives the same limit. Hence, with

$$
F(a)=\frac{p}{a+U/2}+\frac{w}{a-U/2}=\frac{a-xU/2}{a^2-U^2/4},
$$

both $\Gamma=F(z-D^2\Gamma/4)$ and $G=F(z-D^2\Gamma/4)$ hold, where $G$ is the mean of $G_{ii}$. So $\Gamma=G$ and

$$
G=F(a),\qquad a=z-\frac{D^2}{4}G. \tag{1}
$$

**This is the coherent potential approximation (CPA).** Define the self-energy $\Sigma$ as the uniform site energy that reproduces $G$ on the same lattice:

$$
G=\frac1{z-\Sigma-D^2G/4}\quad\Longrightarrow\quad \Sigma=a-\frac1G. \tag{2}
$$

Then $a-\varepsilon=1/G-(\varepsilon-\Sigma)$, and averaging over the two levels gives

$$
F(a)=\left\langle\frac{G}{1-(\varepsilon-\Sigma)G}\right\rangle
=G+G^2\langle T\rangle,\qquad T=\frac{\varepsilon-\Sigma}{1-(\varepsilon-\Sigma)G}.
$$

Equation (1) is thus equivalent to $\langle T\rangle=0$, the CPA condition that a site embedded in the effective medium scatters with zero average.

No approximation entered after the premises, so the CPA is exact for the Falicov–Kimball model under premises 2 and 3. In thermal equilibrium the mobile electrons weight the frozen configurations. The same steps then hold in any homogeneous state in which the neighbour sum has the limit $(D^2/4)G$ whatever the occupation of site $i$.

### Selecting the physical solution

Equation (1) can be read as an explicit function,

$$
z(a)=a+\frac{D^2}{4}F(a), \tag{3}
$$

whose inversion is a cubic equation for $a$. Since $\operatorname{Im}G<0$ for $\operatorname{Im}z>0$, the physical root has $\operatorname{Im}a>0$. Define

$$
S(a)=\frac{p}{|a+U/2|^2}+\frac{w}{|a-U/2|^2}.
$$

The imaginary part of (3) is

$$
\operatorname{Im}z=\operatorname{Im}a\left[1-\frac{D^2}{4}S(a)\right], \tag{4}
$$

so the physical root satisfies $S(a)<4/D^2$. It is unique. If $a_1\ne a_2$ gave the same $z$, subtracting the two copies of (3) and dividing by $a_1-a_2$ would give

$$
1=\frac{D^2}{4}\left[\frac{p}{(a_1+U/2)(a_2+U/2)}+\frac{w}{(a_1-U/2)(a_2-U/2)}\right].
$$

By the Cauchy–Schwarz inequality the modulus of the right side is at most $(D^2/4)\sqrt{S(a_1)S(a_2)}<1$, a contradiction.

Now let $z$ approach a real energy $E$. The roots of a cubic are continuous in $z$, and $S\le4/D^2$ keeps $a$ away from the poles of $F$. Taking the imaginary part of $a=E-D^2G/4$ gives the density of states

$$
\rho(E)=-\frac1\pi\operatorname{Im}G=\frac{4}{\pi D^2}\operatorname{Im}a. \tag{5}
$$

Equation (4) then leaves two cases:

- where $\rho>0$, $a$ is complex and $S(a)=4/D^2$;
- where $\rho=0$, $a$ is real and $S(a)\le4/D^2$.

Conversely, a real $a$ with $S(a)<4/D^2$ is the limit of physical points $a+i\eta$, $\eta\to0^+$, so $\rho=0$ at the energy $z(a)$.

For $U=0$ the condition $S=4/D^2$ is the circle $a=(D/2)e^{i\theta}$. Then $E=D\cos\theta$ and $\rho=2\sqrt{D^2-E^2}/(\pi D^2)$, which identifies $D$ as the half-width of a semi-elliptic band.

### Half filling

For $x=0$, $F$ is odd, so $\rho(E)$ is even and the chemical potential can be placed at $E=0$.

**Case $U<D$.** Try $a=iv$ with $v>0$. Then $S=1/(v^2+U^2/4)$, and $S=4/D^2$ gives $v=\tfrac12\sqrt{D^2-U^2}$. Substitution in (3) gives

$$
z=iv-\frac{D^2}{4}\,\frac{iv}{v^2+U^2/4}=iv-iv=0,
$$

so this is the physical root at $E=0$. Equation (5) yields

$$
\boxed{\rho(0)=\frac{2\sqrt{D^2-U^2}}{\pi D^2}}\qquad(U\le D).
$$

**Case $U>D$.** The point $a=0$ has $z(0)=0$ and $S(0)=4/U^2<4/D^2$. It is physical and $\rho(0)=0$. By continuity $S<4/D^2$ also holds for real $a$ near 0, which maps onto an interval of energies without states. The gap therefore opens at

$$
\boxed{U_c=D}.
$$

**Self-energy in the gap.** At $x=0$, (2) becomes

$$
\Sigma=a-\frac{a^2-U^2/4}{a}=\frac{U^2}{4a}.
$$

For small $a$, $F(a)=-4a/U^2+O(a^3)$, so (3) gives $z=a(1-D^2/U^2)+O(a^3)$. Eliminating $a$,

$$
\boxed{\Sigma(z)=\frac{U^2-D^2}{4z}+O(z)}\qquad(U>D).
$$

The weight of the pole vanishes at the transition.

### Away from half filling

**Gap criterion.** For real $a<-U/2$, $S$ increases monotonically from 0 to infinity, and this side describes energies below the spectrum. The side $a>U/2$ likewise describes energies above it. An internal gap therefore requires $S(a)<4/D^2$ somewhere in $-U/2<a<U/2$. With $r=a+U/2$,

$$
S=\frac p{r^2}+\frac w{(U-r)^2},\qquad \frac{dS}{dr}=0\ \Longrightarrow\ r=\frac{U\,p^{1/3}}{p^{1/3}+w^{1/3}} .
$$

Since $S$ is convex in $r$, this is its minimum, and $S_{\min}=(p^{1/3}+w^{1/3})^3/U^2$. Setting $S_{\min}=4/D^2$ gives

$$
U_c(x)=\frac D2\left[\left(\frac{1+x}{2}\right)^{1/3}+\left(\frac{1-x}{2}\right)^{1/3}\right]^{3/2}. \tag{6}
$$

This equals $D$ at $x=0$, and by concavity of the cube root it is smaller than $D$ for $x>0$. For $U>U_c(x)$, the equation $S(a)=4/D^2$ has two roots between $-U/2$ and $U/2$. Equation (3) maps them to the gap edges.

**Pole of the self-energy.** $G$ vanishes at $a=xU/2$, where $z=xU/2$ and $S=4/[(1-x^2)U^2]$. This point lies in the gap if $(1-x^2)U^2>D^2$. Near it,

$$
\Sigma\simeq\frac{(1-x^2)U^2/4}{a-xU/2},\qquad z-\frac{xU}2\simeq\left[1-\frac{D^2}{(1-x^2)U^2}\right]\left(a-\frac{xU}{2}\right),
$$

and therefore

$$
\Sigma\simeq\frac{(1-x^2)U^2-D^2}{4\,(z-xU/2)} . \tag{7}
$$

**Density of states in parametric form.** Inside a band write $a=u+iv$, $P=(u+U/2)^2$ and $Q=(u-U/2)^2$. The condition $S=4/D^2$ is a quadratic equation for $v^2$. Where $S(u)>4/D^2$ the product of its roots is negative, so it has one positive root:

$$
v^2=\frac12\left[\frac{D^2}4-P-Q+\sqrt{\left(P+Q-\frac{D^2}{4}\right)^2-4PQ+D^2(pQ+wP)}\right]. \tag{8}
$$

The real part of (3) gives the energy,

$$
E=u+\frac{D^2}{4}\left[\frac{p\,(u+U/2)}{P+v^2}+\frac{w\,(u-U/2)}{Q+v^2}\right],\qquad \rho=\frac{4v}{\pi D^2}. \tag{9}
$$

**Filling.** Let $N(E)$ be the number of states per site and spin below $E$. Using $dz=[1+(D^2/4)F'(a)]\,da$,

$$
N(E)=-\frac1\pi\operatorname{Im}\int_{-\infty}^{E}G\,dE'
=-\frac1\pi\operatorname{Im}\left[p\ln\left(a+\tfrac U2\right)+w\ln\left(a-\tfrac U2\right)+\frac{D^2}8G^2\right]_{-\infty}^{E}.
$$

At the lower limit both logarithms have phase $\pi$ and $G$ vanishes. Let $\theta_\pm\in[0,\pi]$ be the phases of $a\pm U/2$ at $E$. With $G=4(E-u-iv)/D^2$,

$$
N(E)=1-\frac{p\,\theta_++w\,\theta_-}{\pi}+\frac{4v(E-u)}{\pi D^2}. \tag{10}
$$

In the gap $v=0$, $\theta_+=0$ and $\theta_-=\pi$, so $N=p=(1+x)/2$. This is the capacity of the lower band per spin. The electrons number $(1-x)/2$ per spin. At zero temperature and $U>U_c(x)$ two situations follow:

- for $x=0$ the lower band is full and the chemical potential $\mu$ lies in the gap;
- for $0<x<1$ the lower band is partly filled and $\rho(\mu)>0$.

**Damping.** Equation (2) gives $\operatorname{Im}\Sigma=v\,[1-4/(D^2|G|^2)]$ inside a band. The modulus squared of an average is less than the average of the modulus squared when the two values differ, so $|G|^2<S=4/D^2$. Hence $\operatorname{Im}\Sigma(\mu)<0$ at zero temperature: the frozen spins scatter electrons at the chemical potential.

### Numerical illustration: a doped titanate layer

Consider a model of a La$_{1-x}$Sr$_x$TiO$_3$ electrode layer in an oxide memory stack, with $x=0.1$. Assume formal charges La$^{3+}$, Sr$^{2+}$ and O$^{2-}$. Neutrality then gives Ti the charge $6-3(1-x)-2x=3+x$. Counted from Ti$^{4+}$ with an empty orbital, each Ti site holds $1-x$ electrons.

The model keeps one orbital per Ti, gives La and Sr no site potential of their own, and uses the assumed parameters $D=1.0$ eV and $U=2.0$ eV. The results below belong to this model at zero temperature.

1. **Gap.** Equation (6) gives $U_c(x)=0.998$ eV, which is below $U$. The lower band extends from $-1.79$ to $-0.328$ eV and the upper band starts at $0.412$ eV. The gap is $0.740$ eV wide.
2. **Self-energy pole.** Equation (7) places it at $0.100$ eV, inside the gap, with weight $0.740$ eV$^2$.
3. **Filling.** The lower band holds $0.550$ states per site and spin, of which $0.450$ are occupied, a fraction $0.818$.
4. **Chemical potential.** Solving $N=(1-x)/2$ with (8)–(10) gives $u=-0.803$ eV and $v=0.321$ eV, hence $\mu=-0.672$ eV. This lies $0.345$ eV below the top of the lower band.
5. **States at the chemical potential.** Equation (9) gives $\rho(\mu)=0.409$ eV$^{-1}$ per site and spin, and (2) gives $\operatorname{Im}\Sigma(\mu)=-0.347$ eV.

With the same $D$ and $U$ at $x=0$, the inequality $U>D$ places the chemical potential in a gap. In the model, replacing the fraction $x$ of La by Sr moves it into the lower band and makes the density of states there finite, while the gap between the two bands remains open.